# When closely spaced magnetic films exert no dipolar field on each other: a program that tests the result

```python
"""
Result under test: an infinite, flat, uniformly magnetized layer has no field
outside itself; finite edges restore a dipolar coupling. For two equal aligned
squares, E = K*(m1.m2 - 3*m1z*m2z), K > 0, and K/area -> 0 for large squares.
Symbols: M magnetization (A/m), t layer thickness, d gap, s = d+t centre
distance, L side of the square (all lengths in nm), m1, m2 unit vectors.
Fields are mu0*H in tesla; outside the source layer this equals B.
"""
import numpy as np
from scipy.constants import mu_0, k as k_B, e as q_e
from scipy.integrate import quad
from scipy.optimize import brentq

M, t, d, L, T = 1.0e6, 2.0, 1.0, 100.0, 300.0
s = d + t
NM3 = 1e-27
B_sat = mu_0 * M


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5*(b-a)*x + 0.5*(a+b), 0.5*(b-a)*w


def stretched(a, b, z, n):
    """Nodes on [a,b], dense within a distance z of the origin."""
    u, w = gauss(np.arcsinh(a/z), np.arcsinh(b/z), n)
    return z*np.sinh(u), w*z*np.cosh(u)


def height_average(func, thick, gap):
    """Average func(separation) over the heights in both layers."""
    h, w = gauss(0.0, thick, 6)
    return sum(wi*wj*func(gap + hi + hj)
               for hi, wi in zip(h, w) for hj, wj in zip(h, w))/thick**2


# ---------- derived formulas for the square pair ----------
def line_term(r, side):
    return side*np.arcsinh(side/r) - np.hypot(side, r) + r


def edge_bracket(z, side):
    return line_term(z, side) - line_term(np.hypot(side, z), side)


def K_thin(side, z):
    return mu_0*M**2*t**2/np.pi*edge_bracket(z, side)*NM3


def K_full(side):
    return height_average(lambda z: K_thin(side, z), t, d)


def mean_field(side):
    return K_full(side)/(M*t*side**2*NM3)


# ---------- direct dipole integrals ----------
def dipole_pair(m1, m2, side, z, n=90):
    """Energy (J) of two thin squares with areal moments M*t."""
    x, w = stretched(0.0, side, z, n)
    x, w = np.r_[-x, x], np.r_[w, w]
    w = w*(side - np.abs(x))
    X, Y = x[:, None], x[None, :]
    R2 = X**2 + Y**2 + z**2
    p1 = m1[0]*X + m1[1]*Y + m1[2]*z
    p2 = m2[0]*X + m2[1]*Y + m2[2]*z
    kernel = np.dot(m1, m2)/R2**1.5 - 3*p1*p2/R2**2.5
    return mu_0*(M*t)**2/(4*np.pi)*(w @ kernel @ w)*NM3


def sheet_field(x0, z, side, n=200):
    """In-plane field (T) at (x0,0,z) of a thin square magnetized along x."""
    x, wx = stretched(x0 - side/2, x0 + side/2, z, n)
    y, wy = stretched(-side/2, side/2, z, n)
    R2 = x[:, None]**2 + y[None, :]**2 + z**2
    return B_sat*t/(4*np.pi)*(wx @ ((3*x[:, None]**2 - R2)/R2**2.5) @ wy)


def film_field(x0, side):
    """Field at the mid-plane of the second layer, source of full thickness."""
    h, w = gauss(s - t/2, s + t/2, 8)
    return sum(wi*sheet_field(x0, hi, side) for hi, wi in zip(h, w))/t


# Infinite slab magnetized along its normal: Coulomb field of charged sheets
def charged_sheet(z, radius=1e6):
    val = quad(lambda u: np.sinh(u)/np.cosh(u)**2, 0,
               np.arcsinh(radius/abs(z)))[0]
    return 0.5*np.sign(z)*val


def slab_H(z):
    return charged_sheet(z - t/2) - charged_sheet(z + t/2)


H_in, H_out = slab_H(0.3), slab_H(s)
assert abs(H_in + 1) < 1e-4 and abs(H_out) < 1e-4


# Disc of dipoles: formula against integration over the disc
def disc_inplane(R, z):
    return -B_sat*t*R**2/(4*(R**2 + z**2)**1.5)


def disc_normal(R, z):
    return B_sat*t*R**2/(2*(R**2 + z**2)**1.5)


phi = np.arange(16)*2*np.pi/16
for R in (2.0, 4.0, 30.0):
    def ring_x(r):
        q = r*r + s*s
        return r*np.mean(3*(r*np.cos(phi))**2 - q)/q**2.5/2

    def ring_z(r):
        q = r*r + s*s
        return r*(3*s*s - q)/q**2.5/2
    assert np.isclose(B_sat*t*quad(ring_x, 0, R)[0], disc_inplane(R, s),
                      rtol=1e-5)
    assert np.isclose(B_sat*t*quad(ring_z, 0, R)[0], disc_normal(R, s),
                      rtol=1e-5)
R_grid = np.linspace(0.5, 20, 3901)
R_peak = R_grid[np.argmax(disc_normal(R_grid, s))]
assert abs(R_peak - np.sqrt(2)*s) < 0.01

# Local fields of a square: centre law and peak near an edge
centre_law = -np.sqrt(2)*B_sat*t/(np.pi*1000.0)
assert np.isclose(sheet_field(0.0, s, 1000.0), centre_law, rtol=1e-3)
inset = np.arange(1.0, 8.0, 0.1)
big = 20000.0
profile = np.array([-sheet_field(big/2 - u, s, big) for u in inset])
peak_law = B_sat*t/(4*np.pi*s)
assert np.isclose(profile.max(), peak_law, rtol=2e-3)
assert abs(inset[profile.argmax()] - s) < 0.15

# Pair energy: edge charges against dipoles, for arbitrary directions
K = K_full(L)
ex = np.array([1.0, 0.0, 0.0])
K_dip = height_average(lambda z: dipole_pair(ex, ex, L, z), t, d)
assert np.isclose(K, K_dip, rtol=1e-5)
m1 = np.array([0.6, 0.48, 0.64])
m2 = np.array([-0.36, 0.8, 0.48])
E_dir = height_average(lambda z: dipole_pair(m1, m2, L, z), t, d)
assert np.isclose(E_dir, K*(m1 @ m2 - 3*m1[2]*m2[2]), rtol=1e-4)


# Perpendicular moments: Coulomb energy of the four charged faces
def face_pair(z):
    x, w = stretched(0.0, L, z, 100)
    w = w*(L - x)
    return 4*(w @ (1/np.sqrt(x[:, None]**2 + x[None, :]**2 + z*z)) @ w)


E_perp = mu_0*M**2/(4*np.pi)*NM3*(2*face_pair(d+t) - face_pair(d)
                                  - face_pair(d+2*t))
assert np.isclose(E_perp, -2*K, rtol=1e-4)

# Large-square law against the direct dipole energy
side = 3000.0
log_law = mu_0*M**2*t**2*side/np.pi*NM3*(
    np.log(2*side/s) - 2 + np.sqrt(2) - np.arcsinh(1))
assert np.isclose(dipole_pair(ex, ex, side, s, 140), log_law, rtol=1e-3)

# Roughness: in-phase ridges, formula against exact surface charges
wave = 20.0
kw = 2*np.pi/wave


def J_inner(h):
    return mu_0*M**2*h**2*kw*np.exp(-kw*d)/4*1e-9


conformal = (1 - np.exp(-kw*t))**2


def ridge_J(h, gap):
    n = 500
    x = np.arange(n)*wave/n
    charge = h*kw*np.sin(kw*x)
    dz = gap + h*np.cos(kw*x)[None, :] - h*np.cos(kw*x)[:, None]
    dx = x[None, :] - x[:, None]
    green = -np.log(2*np.cosh(kw*dz) - 2*np.cos(kw*dx))/(4*np.pi)
    return mu_0*M**2*(charge @ green @ charge)*(wave/n)**2/wave*1e-9


h_rough = 0.3
for h, tol in ((0.05, 5e-3), (h_rough, 3e-2)):
    inner = ridge_J(h, d)
    four = inner - 2*ridge_J(h, d+t) + ridge_J(h, d+2*t)
    assert np.isclose(inner, J_inner(h), rtol=tol)
    assert np.isclose(four, J_inner(h)*conformal, rtol=tol)

# Atomic graininess: leading ripple against a lattice sum (spacing = 1)
g = np.arange(-300, 301.0)


def lattice_H(x0, z):
    X, Y = x0 - g[:, None], g[None, :]
    R2 = X**2 + Y**2 + z*z
    return np.sum((3*X**2 - R2)/R2**2.5)/(4*np.pi)


ripple = lattice_H(0.0, 2.0) - lattice_H(0.5, 2.0)
assert np.isclose(ripple, -2*2*np.pi*np.exp(-4*np.pi), rtol=2e-2)

# Sizes of neglected effects for the example
J_flat = J_inner(h_rough)
B_flat = J_flat/(M*t*1e-9)
B_conf = B_flat*conformal
L_flat = brentq(lambda x: mean_field(x) - B_flat, 100, 1e6)
L_conf = brentq(lambda x: mean_field(x) - B_conf, 100, 1e6)
a_lat = 0.25
B_grain = 2*np.pi*B_sat*np.exp(-2*np.pi*d/a_lat)
A_ex = 1.5e-11
l_ex = np.sqrt(2*A_ex/(mu_0*M**2))*1e9
u, wu = gauss(0.0, l_ex, 12)


def smeared(z):
    U, V = u[:, None], u[None, :]
    val = (line_term(np.hypot(z, U - V), L)
           - line_term(np.hypot(z, L - U - V), L))
    return mu_0*M**2*t**2/np.pi*NM3*(wu @ val @ wu)/l_ex**2


K_smear = height_average(smeared, t, d)
J_ex = 1e-5
B_ex = J_ex/(M*t*1e-9)

print(f"magnetization M = {M:.2e} A/m; mu0*M = {B_sat:.4f} T")
print(f"t = {t} nm, gap d = {d} nm, s = {s} nm, L = {L} nm, T = {T} K")
print(f"infinite slab, normal M: H/M inside = {H_in:.5f}")
print(f"infinite slab, normal M: |H/M| outside = {abs(H_out):.1e}")
print(f"disc radius of largest axial field = {R_peak:.2f} nm")
for R in (np.sqrt(2)*s, 10*s, 100*s, 1000*s):
    print(f"disc R = {R:.2f} nm: in-plane {1e3*disc_inplane(R, s):.5f} mT,"
          f" normal {1e3*disc_normal(R, s):.5f} mT")
print(f"square, field at centre = {1e3*film_field(0, L):.2f} mT")
print(f"thin-layer centre law = {-1e3*np.sqrt(2)*B_sat*t/(np.pi*L):.2f} mT")
print(f"square, field 3 nm inside edge = {1e3*film_field(L/2-3, L):.2f} mT")
print(f"thin long-edge peak law, magnitude = {1e3*peak_law:.2f} mT")
print(f"K, thin-layer formula = {K_thin(L, s):.4e} J")
print(f"K, full thickness = {K:.4e} J = {K/q_e:.3f} eV")
print(f"K from direct dipole integral = {K_dip:.4e} J")
print(f"K/(kB*T) = {K/(k_B*T):.1f}")
print(f"antiparallel minus parallel, in-plane = {-2*K/q_e:.3f} eV")
print(f"perpendicular parallel energy / K = {E_perp/K:.5f}")
print(f"mean opposing field, in-plane = {1e3*mean_field(L):.2f} mT")
print("size trend: L (nm), mean field (mT), K (eV), K/area (J/m2)")
for side in (50.0, 100.0, 200.0, 1e3, 1e4, 1e5, 1e7):
    Ks = K_full(side)
    print(f"  {side:.0f}  {1e3*mean_field(side):.5f}  {Ks/q_e:.4g}"
          f"  {Ks/(side**2*1e-18):.3e}")
print(f"roughness: amplitude {h_rough} nm, wavelength {wave} nm")
print(f"roughness J, flat outer faces = {J_flat:.3e} J/m2")
print(f"roughness field, flat outer faces = {1e3*B_flat:.3f} mT")
print(f"conformal reduction factor = {conformal:.4f}")
print(f"roughness field, conformal = {1e3*B_conf:.3f} mT")
print(f"L where edge field = flat-outer roughness = {L_flat:.0f} nm")
print(f"L where edge field = conformal roughness = {L_conf:.0f} nm")
print(f"atomic ripple, spacing {a_lat} nm, at gap d = {B_grain:.1e} T")
print(f"exchange stiffness (rough) = {A_ex:.1e} J/m")
print(f"exchange length = {l_ex:.2f} nm")
print(f"K with edge charge smeared over it / K = {K_smear/K:.3f}")
print(f"interlayer exchange (rough) {J_ex:.0e} J/m2 = {1e3*B_ex:.2f} mT")
print("tests ok")
```

Printed output:

```
magnetization M = 1.00e+06 A/m; mu0*M = 1.2566 T
t = 2.0 nm, gap d = 1.0 nm, s = 3.0 nm, L = 100.0 nm, T = 300.0 K
infinite slab, normal M: H/M inside = -1.00000
infinite slab, normal M: |H/M| outside = 1.0e-06
disc radius of largest axial field = 4.25 nm
disc R = 4.24 nm: in-plane -80.61331 mT, normal 161.22661 mT
disc R = 30.00 nm: in-plane -20.63367 mT, normal 41.26735 mT
disc R = 300.00 nm: in-plane -2.09408 mT, normal 4.18816 mT
disc R = 3000.00 nm: in-plane -0.20944 mT, normal 0.41888 mT
square, field at centre = -11.26 mT
thin-layer centre law = -11.31 mT
square, field 3 nm inside edge = -69.51 mT
thin long-edge peak law, magnitude = 66.67 mT
K, thin-layer formula = 4.4200e-19 J
K, full thickness = 4.4856e-19 J = 2.800 eV
K from direct dipole integral = 4.4856e-19 J
K/(kB*T) = 108.3
antiparallel minus parallel, in-plane = -5.599 eV
perpendicular parallel energy / K = -2.00000
mean opposing field, in-plane = 22.43 mT
size trend: L (nm), mean field (mT), K (eV), K/area (J/m2)
  50  34.24362  1.069  6.849e-05
  100  22.42800  2.8  4.486e-05
  200  13.92671  6.954  2.785e-05
  1000  4.06330  50.72  8.127e-06
  10000  0.59032  736.9  1.181e-06
  100000  0.07745  9668  1.549e-07
  10000000  0.00114  1.427e+06  2.286e-09
roughness: amplitude 0.3 nm, wavelength 20.0 nm
roughness J, flat outer faces = 6.488e-06 J/m2
roughness field, flat outer faces = 3.244 mT
conformal reduction factor = 0.2176
roughness field, conformal = 0.706 mT
L where edge field = flat-outer roughness = 1321 nm
L where edge field = conformal roughness = 8127 nm
atomic ripple, spacing 0.25 nm, at gap d = 9.6e-11 T
exchange stiffness (rough) = 1.5e-11 J/m
exchange length = 4.89 nm
K with edge charge smeared over it / K = 0.931
interlayer exchange (rough) 1e-05 J/m2 = 5.00 mT
tests ok
```
